\section*{Why the core contribution to NMR shielding is nearly a Lamb constant, part 1}

(Sections cited here and not found follow in the second part.)

\section*{What is being computed}

\noindent Q: Periodic calculations of my shifts treat the valence electrons explicitly and add one fixed number per element for the core. The core electrons sit closest to the nucleus. Why should their share not depend on the compound, and what does ``their share'' mean?

\noindent A: The share has to be defined first, and for that I need the shielding formula. I use Gaussian atomic units, electron charge $-1$, $\alpha=1/c$. The system is a nonrelativistic closed-shell insulator with a local Kohn--Sham potential $V$ that depends on the density and not on the current. The unperturbed orbitals are real. A probe moment $\mathbf m$ at $\mathbf N$ in a field $\mathbf B$ feels $\mathbf B_{\rm ind}=-\sigma\mathbf B$, so its energy $-\mathbf m\cdot(\mathbf B+\mathbf B_{\rm ind})$ contains $m_a\sigma_{ab}B_b$, and $\sigma_{ab}=\partial^2E/\partial m_a\partial B_b$. The Hamiltonian is $H=\tfrac12(\mathbf p+\alpha\mathbf A_B+\alpha\mathbf A_m)^2+V$ with
\begin{equation}
\mathbf A_B=\tfrac12\mathbf B\times\mathbf r_d,\qquad \mathbf A_m=\mathbf m\times\mathbf r_N/r_N^3,
\end{equation}
where $\mathbf r_d=\mathbf r-\mathbf d$, $\mathbf r_N=\mathbf r-\mathbf N$, and $\mathbf d$ is the gauge origin. Both potentials are divergence free, so they commute with $\mathbf p$ in the scalar product. Define the real antisymmetric operators $\mathcal R(\mathbf d)=\mathbf r_d\times\nabla$ and $\mathbf O=\mathbf r_N\times\nabla/r_N^3$. With $\mathbf p=-i\nabla$ and the cyclic rule for the triple product, the terms that matter are
\begin{align}
\alpha\mathbf A_B\cdot\mathbf p&=-\tfrac{i\alpha}{2}\,\mathbf B\cdot\mathcal R,\qquad
\alpha\mathbf A_m\cdot\mathbf p=-i\alpha\,\mathbf m\cdot\mathbf O,\\
\alpha^2\mathbf A_B\cdot\mathbf A_m&=\tfrac{\alpha^2}{2}\,m_aB_b\,K_{ab},\qquad
K_{ab}=\frac{\delta_{ab}\,\mathbf r_d\cdot\mathbf r_N-r_{d,a}r_{N,b}}{r_N^3},
\end{align}
the last from $(\mathbf B\times\mathbf r_d)\cdot(\mathbf m\times\mathbf r_N)=(\mathbf B\cdot\mathbf m)(\mathbf r_d\cdot\mathbf r_N)-(\mathbf B\cdot\mathbf r_N)(\mathbf r_d\cdot\mathbf m)$.

The Hellmann--Feynman theorem gives $\partial E/\partial m_a=2\sum_o\langle\psi_o|\partial H/\partial m_a|\psi_o\rangle$, the 2 counting spin. Its derivative in $B_b$ needs the first-order orbitals. The perturbation is purely imaginary, so they are imaginary, the first-order density $2\,{\rm Re}\,\psi^{(0)}\psi^{(1)}$ vanishes, and $V$ does not respond. Then $|\psi_o^{(1)}\rangle=\sum_n|n\rangle\langle n|-\tfrac{i\alpha}{2}\mathcal R^b|o\rangle/(\varepsilon_o-\varepsilon_n)$. The bra and the ket correction together give twice the real part, and $(-i)^2O_{on}\mathcal R_{no}=+O_{on}\mathcal R_{on}$ by antisymmetry. The prefactor is $2\cdot2\cdot\alpha\cdot\alpha/2=2\alpha^2$. For a set $S$ of occupied orbitals responding into a set $T$ of states,
\begin{equation}
\sigma_{ab}[S;T]=\alpha^2\sum_{s\in S}\langle s|K_{ab}|s\rangle+2\alpha^2\sum_{s\in S}\sum_{n\in T}\frac{O^a_{sn}\mathcal R^b_{sn}}{\varepsilon_s-\varepsilon_n}.
\label{sig}
\end{equation}
The first term is diamagnetic and the second paramagnetic. The observable is $\sigma[\text{occupied};\text{empty}]$.

\section*{Two ways to split the sum}

\noindent Q: Then the core share is the part of the sum over occupied orbitals that runs over the core, with the same empty states?

\noindent A: That is one split, which I call empty-only, and it depends on $\mathbf d$. A cancellation between occupied states leads to another. Take a core orbital $c$ and a valence orbital $v$. The transition $v\to c$ would contribute
\begin{equation}
\frac{O^a_{vc}\mathcal R^b_{vc}}{\varepsilon_v-\varepsilon_c}=\frac{(-O^a_{cv})(-\mathcal R^b_{cv})}{-(\varepsilon_c-\varepsilon_v)}=-\frac{O^a_{cv}\mathcal R^b_{cv}}{\varepsilon_c-\varepsilon_v},
\end{equation}
which is minus the contribution of $c\to v$. Adding both to the total adds zero. So divide the occupied states into sets separated in energy, let each set respond into all states outside itself, $\sigma^S=\sigma[S;\bar S]$, and
\begin{equation}
\sum_S\sigma^S=\sigma[\text{occupied};\text{empty}].
\end{equation}
I call this the full split. Transitions inside a set are left out, which also disposes of vanishing denominators: they rotate the orbitals of $S$ among themselves and leave the projector $P_S$, and so ${\rm Tr}[P_S\,\partial H/\partial m_a]$, unchanged. That trace is the $m_a$ derivative of the sum of the eigenvalues of the set, so
\begin{equation}
\sigma^S_{ab}=\frac{\partial^2}{\partial m_a\partial B_b}\,2\sum_{s\in S}\varepsilon_s(\mathbf B,\mathbf m)\quad\text{at fixed }V.
\label{eig}
\end{equation}

\noindent Q: Why prefer the full split, if both give the same total?

\noindent A: Because each $\sigma^S$ is gauge invariant by itself. Moving the origin from $\mathbf R$ to $\mathbf d$, with $\mathbf a=\mathbf R-\mathbf d$, adds $\tfrac12\mathbf B\times\mathbf a$ to $\mathbf A_B$. This is the gradient of $\chi=\tfrac12(\mathbf B\times\mathbf a)\cdot\mathbf r$, and the phase $e^{-i\alpha\chi}$ maps one Hamiltonian onto the other. The eigenvalues in \eqref{eig} do not change, and neither does the current carried by the set.

The explicit algebra shows what the empty-only split loses. From $\mathbf r_d=\mathbf r_R+\mathbf a$ follows $\mathcal R(\mathbf d)=\mathcal R(\mathbf R)+\mathbf a\times\nabla$. For a local potential $[H_0,\mathbf r]=[-\tfrac12\nabla^2,\mathbf r]=-\nabla$, so $\nabla_{sn}=-(\varepsilon_s-\varepsilon_n)\mathbf r_{sn}$, and the denominators cancel. With $M_b=(\mathbf a\times\mathbf r)_b$,
\begin{equation}
\Delta\sigma^{\rm para}_{ab}[S;T]=-2\alpha^2\sum_{s\in S}\sum_{n\in T}O^a_{sn}(M_b)_{sn}.
\label{shift}
\end{equation}
For $T=\bar S$ the sum may be extended to all $n$, since $\sum_{s,s'\in S}O_{ss'}M_{ss'}$ contracts an antisymmetric with a symmetric matrix and is zero. Closure gives $\langle s|O^aM_b|s\rangle$. The transpose of $OM$ is $-MO$, so for real $s$ this equals $\tfrac12\langle s|[O^a,M_b]|s\rangle$. Since $\partial_kM_b=\epsilon_{bjk}a_j$,
\begin{equation}
[O^a,M_b]=\frac{\epsilon_{alk}\,r_{N,l}\,\epsilon_{bjk}\,a_j}{r_N^3}=\frac{\delta_{ab}\,\mathbf a\cdot\mathbf r_N-a_a r_{N,b}}{r_N^3}.
\end{equation}
This is the change of $K_{ab}$ under $\mathbf r_R\to\mathbf r_R+\mathbf a$. The paramagnetic shift is $-2\alpha^2\cdot\tfrac12\sum_s\langle\Delta K_{ab}\rangle$, the diamagnetic shift is $+\alpha^2\sum_s\langle\Delta K_{ab}\rangle$, and they cancel.

The empty-only core term is the full one minus the transitions into the other occupied states $v$. The full term does not move, so by \eqref{shift} the empty-only term drifts by
\begin{equation}
X_{ab}=+2\alpha^2\sum_{c,v}O^a_{cv}\,(\mathbf a\times\mathbf r_{cv})_b ,
\label{X}
\end{equation}
and the other occupied sets together drift by $-X_{ab}$. If the probe is the core's own nucleus and the core is a spherical $s$ shell, $\mathbf O|c\rangle=0$ and $X=0$. For a $p$ core with the probe at its nucleus, the symmetry of the site decides. If the nucleus is an inversion centre, $\mathbf O$ is even and $\mathbf r$ is odd, so the sum over complete sets changes sign under inversion and $X=0$. Without such a symmetry, as in AlF, or for a probe elsewhere, $X$ is in general not zero.

\section*{The spherical core}

\noindent Q: What do you gain by being free to choose the origin set by set?

\noindent A: For the core $C$ of the atom at $\mathbf R$ I put $\mathbf d=\mathbf R$. Suppose the core is a closed shell of the form (radial function) times (spherical harmonic) about $\mathbf R$. The angular momentum $-i\mathcal R(\mathbf R)$ keeps the radial function and $l$ and changes at most the projection, so it maps $C$ into $C$, and $\mathcal R_{cn}(\mathbf R)=0$ for every $n\notin C$. The paramagnetic term of $\sigma^C$ vanishes for any probe, and so does each core--valence term separately. The projector has no first-order change. With $\mathbf s=\mathbf r-\mathbf R$ and the core density $n_c$ (both spins), the current is charge times density times the velocity $\alpha\mathbf A_B$,
\begin{equation}
\mathbf j=-\tfrac{\alpha}{2}\,n_c(s)\,\mathbf B\times\mathbf s ,
\end{equation}
a rigid Larmor rotation of the core. At the nucleus the Biot--Savart law gives $\mathbf B_{\rm ind}=\alpha\int\mathbf s\times\mathbf j/s^3=-\tfrac{\alpha^2}{2}\int n_c[\mathbf B s^2-\mathbf s(\mathbf s\cdot\mathbf B)]/s^3$, in agreement with the $K_{ab}$ term of \eqref{sig}. The angular average $\overline{s_as_b}=s^2\delta_{ab}/3$ turns the bracket into $\tfrac23\mathbf Bs^2$, so
\begin{equation}
\sigma^C_{ab}(\mathbf R)=\delta_{ab}\,\frac{\alpha^2}{3}\int\frac{n_c}{s}\,d^3s=\delta_{ab}\,\frac{r_e}{3}\sum\langle 1/r\rangle .
\label{lamb}
\end{equation}
This is the Lamb formula. The sum runs over core electrons, and $r_e=\alpha^2a_0$ restores units, $r_e/3=9.39313$ ppm\,\AA. Neither the valence occupation nor any excitation energy appears. The environment enters through $n_c$ alone.

\noindent Q: And the cores of the neighbouring atoms?

\noindent A: Keep $\mathbf d=\mathbf R$, move the probe so that $\mathbf r_N=\mathbf s+\mathbf D$, and evaluate $\tfrac{\alpha^2}{2}\int n_cK_{ab}$. For $s<D$ the function $r_{N,b}/r_N^3$ is harmonic in $\mathbf s$. Multiplied by $s_a$ and averaged over angles, its $l=1$ part survives and the others are orthogonal to $s_a$. That part is the linear Taylor term $s_k(\delta_{bk}-3\hat D_b\hat D_k)/D^3$, so $\overline{s_ar_{N,b}/r_N^3}=(s^2/3)(\delta_{ab}-3\hat D_a\hat D_b)/D^3$. Its trace is zero, which removes the $\delta_{ab}$ term of $K_{ab}$. For a core lying inside $s<D$,
\begin{equation}
\sigma^C_{ab}(\mathbf N)=-\frac{\alpha^2}{6}\sum\langle r^2\rangle\,\frac{\delta_{ab}-3\hat D_a\hat D_b}{D^3},
\label{dip}
\end{equation}
the traceless field of a point dipole. The isotropic part can be had for any $D$. It is $\tfrac{\alpha^2}{3}\int n_c\,\mathbf s\cdot\mathbf r_N/r_N^3$, and $\mathbf s\cdot\mathbf r_N/r_N^3=-s\,\partial_s(1/r_N)$. The angular average of $1/r_N$ is $1/\max(s,D)$, so
\begin{equation}
\sigma^C_{\rm iso}(D)=\frac{\alpha^2}{3}\int_{s>D}\frac{n_c}{s}\,d^3s .
\end{equation}
At $D=0$ this is \eqref{lamb}, and outside the core it is the small contribution of the tail.

\section*{How rigid the constant is}

\noindent Q: A core in a compound is not spherical. At what order does that spoil the result?

\noindent A: Write $H=H_0+\delta V$ with $H_0$ spherical about $\mathbf R$ and $\delta V$ the whole change of the Kohn--Sham potential, and keep probe and origin at $\mathbf R$. For the paramagnetic part take $\mathbf B$ and $\mathbf m$ along one unit vector $\mathbf u$, so that the perturbations are $\omega L_u$ with $\omega=\alpha B/2$ and $\alpha mL_u/r^3$. By \eqref{eig} the first-order effect of $\delta V$ is the term of order $\omega\,m\,\delta V$ in the eigenvalue sum. Because $L_u$ commutes with $H_0$, the operator $H_0+\omega L_u$ has the same eigenstates with energies $\varepsilon+\omega\mu$, $\mu$ being the projection on $\mathbf u$. On that reference the term of order $m\,\delta V$ is
\begin{equation}
2\cdot2\,{\rm Re}\sum_{c}\sum_{n\notin C}\frac{\langle c|\alpha mL_u/r^3|n\rangle\langle n|\delta V|c\rangle}{\varepsilon_c-\varepsilon_n+\omega(\mu_c-\mu_n)},
\end{equation}
the pairs inside $C$ cancelling as before. The operator $L_u/r^3$ conserves $\mu$, so $\mu_n=\mu_c$ wherever the numerator is nonzero, and $\omega$ drops out. Hence $u_a\sigma^{\rm para}_{ab}u_b=0$ at first order for every $\mathbf u$, which kills the symmetric part. The antisymmetric part is a vector that is even under inversion. The linear response of a spherical system to the $l$ component of a scalar potential has rank $l$ and parity $(-1)^l$, and rank 1 is odd, so this part vanishes too. The paramagnetic core tensor is of order $\delta V^2$.

For the diamagnetic part, $K_{ab}=(\delta_{ab}-\hat r_a\hat r_b)/r$ is $\tfrac23\delta_{ab}/r$ plus a traceless $l=2$ function. The first-order density has the same $l$ as the potential that causes it. So at first order the trace responds to the $l=0$ part of $\delta V$ and the anisotropy to the $l=2$ part. A constant in $\delta V$ shifts energies and leaves orbitals alone. The isotropic core term therefore changes at first order through the radial variation of the spherical part of $\delta V$ across the core, and at second order through the rest. Transferability is approximate, and it is good when $\delta V$, less its constant, has small matrix elements compared with the core excitation energies.

These orders were tested on the $1s2s2p$ core of Al$^+$ by adding a potential to the converged Hamiltonian, doubling it, and requiring the power within 0.1 of the prediction. For $0.4$ eV\,\AA$^{-2}\,r^2$ the Lamb term rises by 0.1225 ppm with power 0.996, while the anisotropy and the paramagnetic $xx$ term stay at rounding level. For $0.4$ eV\,\AA$^{-2}(3z^2-r^2)$ the Lamb term changes by $-2.67\times10^{-4}$ ppm (power 1.996), the diamagnetic $zz-xx$ by $5.34\times10^{-3}$ ppm (1.002), and the paramagnetic $xx$ term by $-2.33\times10^{-3}$ ppm (1.992). The size of the anisotropy is not converged: an $l=2$ potential mixes $2p$ with $f$, and the basis has only two diffuse $f$ functions. With $f$ functions of core size the anisotropy is about $1.6\times10^{-2}$ ppm, three times larger, while the Lamb and paramagnetic changes move by about 1\%. A uniform field term of $0.2$ eV\,\AA$^{-1}z$ gives power 2.000 for all three.

The full split gives each core a gauge-invariant share of the shielding, which for a spherical core is the Lamb term at its own nucleus; distortion adds a paramagnetic part only at second order, while the isotropic diamagnetic part changes at first order only through the spherical part of the potential change. What remains is to carry this over to a periodic crystal, to see how large the terms are in real atoms and molecules, and to say when a fixed core number should be distrusted.
